\textbf{Question.} The drain of my Si pMOSFET generates some substrate current. I know that such a current can act as a body bias and spoil the output resistance $R_{\mathrm{out}}$. Does it matter here, and would it matter in an nMOSFET at the same bias? I call the effect negligible if it lowers $R_{\mathrm{out}}$ by less than $1\,\%$.

All voltages and currents are magnitudes, with voltages measured from the source. The n-well contact is tied to the source.

\begin{itemize}
\item Given: $T=300$ K, drain voltage $V_d=3$ V, channel length $L=1000$ nm, oxide thickness $t_{ox}=8$ nm, junction depth $X_j=150$ nm.
\item Compiled value (Ioffe Institute, $300$ K): relative permittivity of Si, $\epsilon_s=11.7$.
\item Assumed for a model transistor: oxide relative permittivity $\epsilon_{ox}=3.9$, saturation voltage $V_{dsat}=1.2$ V, saturation field $E_{sat}=0.01$ V/nm, drain current without ionisation $I_{dsat}=2$ mA, body transconductance $g_{mb}=0.3$ mA/V, well resistance $R_{sub}=1$ k$\Omega$.
\item Assumed ionisation coefficient $\alpha=A\,e^{-B/E}$: for holes $A=0.8$ nm$^{-1}$, $B=0.37$ V/nm; for electrons $A=0.2$ nm$^{-1}$, $B=0.17$ V/nm.
\end{itemize}

The nMOSFET is assumed to be a mirror twin: every other magnitude is the same.

\bigskip
\textbf{Answer.} In this model it is negligible in the pMOSFET, but not in the nMOSFET. The derivation has four steps.

\textbf{1. Field near the drain.} Let $x$ run from the saturation point, where $V=V_{dsat}$ and $E=E_{sat}$, to the drain. Take the lateral field as uniform over the depth $X_j$, with no flux through the bottom, and the silicon charge per area as constant along $x$. Gauss's law for a thin slice, minus the same law at $x=0$ where $dE/dx=0$, gives
\begin{equation}
\frac{d^2V}{dx^2}=\frac{V-V_{dsat}}{l^2},\qquad l=\sqrt{\frac{\epsilon_s}{\epsilon_{ox}}\,t_{ox}X_j}.
\end{equation}
The solution is $V-V_{dsat}=lE_{sat}\sinh(x/l)$, with $E=E_{sat}\cosh(x/l)$. Write $u=V_d-V_{dsat}$. The saturated region then has length $\Delta L$ and peak field $E_m$:
\begin{equation}
\Delta L=l\,\mathrm{asinh}\frac{u}{lE_{sat}},\qquad E_m=\sqrt{E_{sat}^2+\frac{u^2}{l^2}},\qquad \frac{d\Delta L}{dV_d}=\frac{1}{E_m}.
\end{equation}
For $u\gg lE_{sat}$ this becomes $E_m=u/l$. I use that form now and restore $E_{sat}$ at the end.

\textbf{2. Substrate current.} Each channel carrier ionises at the rate $\alpha$ per length, and ionisation by the secondary carriers is left out. At high field $dx=l\,dE/E$, so
\begin{equation}
I_{sub}=I_{dsat}\,A\,l\int^{E_m}e^{-B/E}\,\frac{dE}{E}.
\end{equation}
The integral follows from
\begin{equation}
\frac{d}{dE}\left(\frac{E}{B}e^{-B/E}\right)=\left(1+\frac{E}{B}\right)\frac{e^{-B/E}}{E}.
\end{equation}
For $E_m\ll B$ it equals $(E_m/B)\,e^{-B/E_m}$, and hence
\begin{equation}
I_{sub}=\frac{A}{B}\,I_{dsat}\,u\,e^{-lB/u}.
\end{equation}
The prefactor contains $I_{dsat}$ instead of the full channel current, which is correct to first order in $I_{sub}/I_{dsat}$.

\textbf{3. Body effect and output conductance.} In the pMOSFET the generated holes go to the drain and the electrons leave through the n-well. The well potential under the channel drops by $I_{sub}R_{sub}$ below the source. This is a forward body bias, and it raises the channel current by $g_{mb}R_{sub}I_{sub}$, taken as linear and with no current through the source junction. The drain collects the generated holes as well:
\begin{equation}
I_d=I_{dsat}+(1+g_{mb}R_{sub})\,I_{sub}.
\end{equation}
Differentiating the second term at fixed prefactor $I_{dsat}$ gives the extra conductance
\begin{equation}
g_b=(1+g_{mb}R_{sub})\,I_{sub}\left[\frac{1}{u}+\frac{lB}{u^2}\right].
\end{equation}
The first term also depends on $V_d$, through channel-length modulation. With a current inversely proportional to $L-\Delta L$, and to first order in $\Delta L/L$,
\begin{equation}
g_c=\frac{I_{dsat}}{L}\frac{d\Delta L}{dV_d}=\frac{I_{dsat}\,l}{L\,u},\qquad R_{\mathrm{out}}=\frac{1}{g_c+g_b}.
\end{equation}
The ratio that decides your question does not contain $I_{dsat}$ explicitly:
\begin{equation}
r=\frac{g_b}{g_c}=(1+g_{mb}R_{sub})\,A L\left(1+\frac{u}{lB}\right)e^{-lB/u}.
\end{equation}
The substrate current lowers $R_{\mathrm{out}}$ by the fraction $r/(1+r)$.

\textbf{4. Where $R_{\mathrm{out}}$ peaks.} As $V_d$ rises, $g_c$ falls and $g_b$ grows. With $z=lB/u$,
\begin{equation}
g_c+g_b=\frac{I_{dsat}}{B}\left[\frac{z}{L}+(1+g_{mb}R_{sub})A(1+z)e^{-z}\right].
\end{equation}
Setting the derivative with respect to $z$ to zero gives
\begin{equation}
z\,e^{-z}=\frac{1}{(1+g_{mb}R_{sub})\,A L}.
\end{equation}
The root with $z>1$ is a minimum of the conductance, because the second derivative of the bracket, $(1+g_{mb}R_{sub})A(z-1)e^{-z}$, is positive there. It is therefore a maximum of $R_{\mathrm{out}}$, at $V_d=V_{dsat}+lB/z$.

\textbf{Numbers.} The common quantities are
\begin{equation}
l=\sqrt{\frac{11.7}{3.9}\times 8\,\mathrm{nm}\times 150\,\mathrm{nm}}=60.0\,\mathrm{nm},\qquad u=3\,\mathrm{V}-1.2\,\mathrm{V}=1.80\,\mathrm{V},
\end{equation}
\begin{equation}
g_c=\frac{2\,\mathrm{mA}\times 60.0\,\mathrm{nm}}{1000\,\mathrm{nm}\times 1.80\,\mathrm{V}}=66.7\,\mathrm{\mu A/V}.
\end{equation}
For the pMOSFET the exponent is
\begin{equation}
\frac{lB}{u}=\frac{60.0\,\mathrm{nm}\times 0.37\,\mathrm{V/nm}}{1.80\,\mathrm{V}}=12.3,
\end{equation}
and the substrate current is
\begin{equation}
I_{sub}=\frac{0.8\,\mathrm{nm^{-1}}}{0.37\,\mathrm{V/nm}}\times 2\,\mathrm{mA}\times 1.80\,\mathrm{V}\times e^{-12.3}=0.0343\,\mathrm{\mu A}.
\end{equation}
With $1+g_{mb}R_{sub}=1.30$, the extra conductance is
\begin{equation}
g_b=1.30\times 0.0343\,\mathrm{\mu A}\times\left[0.556+6.85\right]\mathrm{V^{-1}}=0.330\,\mathrm{\mu A/V}.
\end{equation}
The same formulas with the electron coefficients give the second column.

\begin{center}
\begin{tabular}{lcc}
 & pMOSFET & nMOSFET \\ \hline
$lB/u$ & $12.3$ & $5.67$ \\
$I_{sub}$ ($\mu$A) & $0.0343$ & $14.7$ \\
Body bias $I_{sub}R_{sub}$ (mV) & $0.0343$ & $14.7$ \\
$g_b$ ($\mu$A/V) & $0.330$ & $70.5$ \\
$r=g_b/g_c$ & $0.00495$ & $1.06$ \\
$R_{\mathrm{out}}$ (k$\Omega$) & $14.9$ & $7.29$ \\
$R_{\mathrm{out}}$ lowered by (\%) & $0.493$ & $51.4$ \\
$V_d$ at maximum $R_{\mathrm{out}}$ (V) & $3.62$ & $2.54$ \\
\end{tabular}
\end{center}

At $V_d=3$ V the nMOSFET is past its maximum, while the $R_{\mathrm{out}}$ of the pMOSFET is still rising. The larger $A$ assumed for holes favours ionisation, but their larger $B$ sits in the exponent and outweighs it.

\textbf{Does the result survive a finite $E_{sat}$?} Yes. Keep the full field profile and differentiate the ionisation integral at its upper limit:
\begin{equation}
\frac{dI_{sub}}{dV_d}=I_{dsat}\,A\,e^{-B/E_m}\,\frac{d\Delta L}{dV_d}
\quad\Rightarrow\quad
r=(1+g_{mb}R_{sub})\,A L\,e^{-B/E_m}.
\end{equation}
This needs neither $u\gg lE_{sat}$ nor $E_m\ll B$. With $E_m=0.0316$ V/nm, the substrate current lowers $R_{\mathrm{out}}$ by $0.855\,\%$ in the pMOSFET and by $54.6\,\%$ in the nMOSFET. The pMOSFET figure is larger than the one in the table but still below your limit of $1\,\%$, so for this model transistor the effect is negligible by your criterion.